# Half-Integer Skyrmion Number of a Polar Meron: verification in Python

```python
"""
Result under test: a unit field n = P/|P| in the plane, with n = p*z (p = +-1)
at one core point, no other polar point, and an in-plane far field whose azimuth
turns w times, has Q = (1/4 pi) Int n.(dn/dx x dn/dy) dx dy = p*w/2.
With several polar points (n_z = p_i, azimuth index w_i), on a finite disc:
    Q = (1/2) Sum p_i w_i - (1/4 pi) Loop n_z d(phi).
Symbols: core = core length c in n_z = p exp(-r^2/c^2); helicity = constant
offset of the azimuth; soft = factor on P_z; tilt = far-field n_z along p.
Lengths are in nm. The example is a rough PbTiO3 film; its profile is prescribed.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

# Rough typical parameters
core = 3.0            # nm
cell = 0.4            # nm
thickness = 8.0       # nm
P0_uC = 70.0          # uC/cm2
eps_b = 7.0           # background relative permittivity
E_restore = 1.0       # MV/cm, field restoring the polarization direction
E_bias = 0.1          # MV/cm, out-of-plane bias
temperature = 300.0   # K
P0 = P0_uC * 1e-2     # C/m2
MV_CM = 1e8           # V/m in one MV/cm


def meron(p=1, w=1, helicity=np.pi / 2, soft=1.0, tilt=0.0):
    """Return a function giving P/P0 (not normalized when soft != 1)."""
    def field(x, y):
        u = (x * x + y * y) / core**2
        away = -(1 - tilt) * np.expm1(-u)       # 1 - |n_z| profile
        nz = 1 - away
        plane = np.sqrt(away * (1 + nz))
        phi = w * np.arctan2(y, x) + helicity
        return np.array([plane * np.cos(phi), plane * np.sin(phi),
                         p * soft * nz])
    return field


def distorted(x, y):
    """Stretched meron with fourfold azimuth and a region of negative n_z."""
    ys = y / 1.3
    u = (x * x + ys * ys) / core**2
    away = -np.expm1(-u)
    bump = 0.8 * np.exp(-((x - 5)**2 + ys**2) / 4)
    one_minus = away * (1 + bump)
    nz = 1 - one_minus
    plane = np.sqrt(one_minus * (1 + nz))
    angle = np.arctan2(ys, x)
    phi = angle + 0.2 * away**2 * np.sin(4 * angle)
    return np.array([plane * np.cos(phi), plane * np.sin(phi), nz])


zero_at, pole_at = 6.0, 8.0


def with_extra_texture(x, y):
    """Meron plus a texture that reaches the opposite pole."""
    z = x + 1j * y
    g = np.exp(-(x * x + y * y) / core**2)
    a = np.sqrt((1 - g) / (1 + g)) * np.exp(1j * np.angle(z)) * (z - zero_at)
    b = z - pole_at
    product = a * np.conj(b)
    size = abs(a)**2 + abs(b)**2
    return np.array([2 * product.real, 2 * product.imag,
                     abs(b)**2 - abs(a)**2]) / size


def unit(v):
    return v / np.sqrt(np.sum(v * v, axis=0))


def density(field, x, y, d=1e-3):
    """Topological density from its definition, by central differences."""
    dx = (unit(field(x + d, y)) - unit(field(x - d, y))) / (2 * d)
    dy = (unit(field(x, y + d)) - unit(field(x, y - d))) / (2 * d)
    n = unit(field(x, y))
    return np.sum(n * np.cross(dx, dy, axis=0), axis=0) / (4 * np.pi)


def plane_charge(field, half=15.0, h=0.15):
    count = int(round(2 * half / h))
    s = -half + h * (np.arange(count) + 0.5)
    x, y = np.meshgrid(s, s, indexing="ij")
    return density(field, x, y).sum() * h * h


def disc_charge(field, radius):
    node, weight = np.polynomial.legendre.leggauss(70)
    r = radius * (node + 1) / 2
    angle = 2 * np.pi * (np.arange(256) + 0.5) / 256
    rr, aa = np.meshgrid(r, angle, indexing="ij")
    q = density(field, rr * np.cos(aa), rr * np.sin(aa))
    return np.sum(q * (weight * r * radius / 2)[:, None]) * 2 * np.pi / 256


def loop(field, radius, center=0.0):
    """Azimuth index and Loop n_z d(phi) on a counterclockwise circle."""
    t = np.linspace(0, 2 * np.pi, 4001) + 0.01
    n = unit(field(center + radius * np.cos(t), radius * np.sin(t)))
    phi = np.unwrap(np.arctan2(n[1], n[0]))
    line = np.sum((n[2, 1:] + n[2, :-1]) / 2 * np.diff(phi))
    return (phi[-1] - phi[0]) / (2 * np.pi), line


# Symbolic test: triple product = area form = curl of (-cos(theta) grad(phi))
X, Y = sp.symbols("x y", real=True)
th, ph = sp.Function("theta")(X, Y), sp.Function("phi")(X, Y)
N = sp.Matrix([sp.sin(th) * sp.cos(ph), sp.sin(th) * sp.sin(ph), sp.cos(th)])
triple = N.dot(N.diff(X).cross(N.diff(Y)))
area = sp.sin(th) * (th.diff(X) * ph.diff(Y) - th.diff(Y) * ph.diff(X))
curl = (-sp.cos(th) * ph.diff(Y)).diff(X) - (-sp.cos(th) * ph.diff(X)).diff(Y)
assert sp.simplify(triple - area) == 0
assert sp.simplify(sp.expand(curl - area)) == 0

print(f"Core length: {core:.1f} nm; film thickness: {thickness:.1f} nm")
print(f"Unit cell: {cell:.1f} nm; polarization: {P0_uC:.0f} uC/cm2")
print(f"Background permittivity: {eps_b:.0f}; temperature: {temperature:.0f} K")
print(f"Restoring field: {E_restore:.1f} MV/cm; bias: {E_bias:.1f} MV/cm")

# The four sign combinations, helicity, and double winding
for p in (1, -1):
    for w in (1, -1):
        Q = plane_charge(meron(p, w))
        assert abs(Q - p * w / 2) < 1e-5
        print(f"Q for p={p:+d}, w={w:+d}: {Q:+.5f}")
Q_radial = plane_charge(meron(helicity=0.0))
assert abs(Q_radial - 0.5) < 1e-5
print(f"Q for radial meron, p=+1, w=+1: {Q_radial:+.5f}")
Q_double = plane_charge(meron(w=2))
assert abs(Q_double - 1) < 1e-4
print(f"Q for p=+1, w=+2: {Q_double:+.5f}")

# Radial build-up and density
base = meron()
r90 = core * np.sqrt(np.log(10))
for radius in (3.0, r90, 6.0, 9.0):
    Q = disc_charge(base, radius)
    assert abs(Q - 0.5 * (1 - np.exp(-(radius / core)**2))) < 1e-5
    print(f"Q inside radius {radius:.2f} nm: {Q:.5f}")
for radius in (0.5, 2.0, 5.0):
    formula = np.exp(-(radius / core)**2) / (2 * np.pi * core**2)
    assert abs(density(base, radius * 0.6, radius * 0.8) - formula) < 1e-6
peak = float(density(base, 0.01, 0.01))
assert abs(peak - 1 / (2 * np.pi * core**2)) < 1e-5
print(f"Peak topological density: {peak:.5f} nm^-2")

# Distorted texture: full plane and finite disc
Q_dist = plane_charge(distorted)
assert abs(Q_dist - 0.5) < 1e-5
s = np.linspace(-15, 15, 601)
lowest = distorted(*np.meshgrid(s, s, indexing="ij"))[2].min()
assert -1 < lowest < 0
Q_disc = disc_charge(distorted, 5.0)
index, line = loop(distorted, 5.0)
assert abs(index - 1) < 1e-8
Q_edge = 0.5 - line / (4 * np.pi)
assert abs(Q_disc - Q_edge) < 2e-5
assert abs(line) > 0.01
print(f"Distorted texture: Q = {Q_dist:.5f}, lowest n_z = {lowest:.3f}")
print(f"Distorted, 5 nm disc: area integral {Q_disc:.5f}, edge {Q_edge:.5f}")

# Counterexample: the opposite pole is reached
Q_extra = plane_charge(with_extra_texture, half=60.0)
polar_sum = 0.0
for name, place in (("core", 0.0), ("second", zero_at), ("third", pole_at)):
    turns, _ = loop(with_extra_texture, 0.3, place)
    nz = with_extra_texture(np.array(place + 1e-6), np.array(0.0))[2]
    assert abs(abs(nz) - 1) < 1e-8
    polar_sum += 0.5 * np.sign(nz) * round(turns)
    print(f"Counterexample {name} point at x = {place:.0f} nm: "
          f"n_z = {nz:+.0f}, index = {turns:+.0f}")
far_turns, _ = loop(with_extra_texture, 60.0)
assert abs(far_turns - 1) < 1e-8
assert abs(Q_extra - polar_sum) < 2e-3 and abs(polar_sum - 1.5) < 1e-12
print(f"Counterexample: far winding {far_turns:+.0f}, Q = {Q_extra:.3f}")

# Softened core, and the switch of sign after P_z passes zero
for soft in (0.3, -0.3):
    Q = plane_charge(meron(soft=soft))
    assert abs(Q - np.sign(soft) / 2) < 1e-5
    print(f"Core polarization {soft * P0_uC:+.0f} uC/cm2: Q = {Q:+.5f}")

# Far tilt from a bias along the core direction, with E the field inside a film
# whose surface charge is screened: minimum of -P E n_z + P E_restore n_z^2 / 2
tilt = E_bias / E_restore
Q_tilt = plane_charge(meron(tilt=tilt))
assert abs(Q_tilt - (1 - tilt) / 2) < 1e-5
print(f"Bias-induced far n_z: {tilt:.2f}; Q = {Q_tilt:.5f}")


# Unit-cell map: signed spherical triangles against finite differences
def solid_angle(a, b, c):
    top = np.sum(a * np.cross(b, c, axis=0), axis=0)
    bottom = 1 + np.sum(a * b + b * c + c * a, axis=0)
    return 2 * np.arctan2(top, bottom)


def map_charge(n):
    a, b = n[:, :-1, :-1], n[:, 1:, :-1]
    c, d = n[:, 1:, 1:], n[:, :-1, 1:]
    return (solid_angle(a, b, c) + solid_angle(a, c, d)).sum() / (4 * np.pi)


sites = 50
s = cell * (np.arange(sites) - (sites - 1) / 2)
clean = unit(base(*np.meshgrid(s, s, indexing="ij")))
Q_map = map_charge(clean)
assert abs(Q_map - 0.5) < 1e-4
gx = np.gradient(clean, cell, axis=1)
gy = np.gradient(clean, cell, axis=2)
Q_fd = np.sum(clean * np.cross(gx, gy, axis=0)) * cell**2 / (4 * np.pi)
print(f"Unit-cell map width: {s[-1] - s[0]:.1f} nm")
print(f"Unit-cell map, spherical triangles: Q = {Q_map:.5f}")
print(f"Unit-cell map, finite differences: Q = {Q_fd:.5f}")

# Thermal tilt of independent rigid columns, one cell wide; the field of their
# own bound charge, which would reduce the tilt, is left out
column = cell**2 * thickness * 1e-27
stiffness = P0 * E_restore * MV_CM * column
sigma = np.sqrt(const.k * temperature / stiffness)
sigma_cell = sigma * np.sqrt(thickness / cell)
rng = np.random.default_rng(7)
inside = np.zeros((sites, sites))
inside[1:-1, 1:-1] = 1
free, largest_change = [], 0.0
for _ in range(200):
    kick = rng.normal(size=clean.shape) * sigma
    kick -= clean * np.sum(kick * clean, axis=0)
    free.append(map_charge(unit(clean + kick)))
    fixed_edge = map_charge(unit(clean + kick * inside))
    largest_change = max(largest_change, abs(fixed_edge - Q_map))
assert largest_change < 1e-9
spread = np.std(free)
assert abs(np.mean(free) - 0.5) < 5 * spread / np.sqrt(len(free)) + 1e-4
print(f"Thermal tilt per component, column: {sigma:.3f} rad")
print(f"Same for one uncoupled cell (harmonic): {sigma_cell:.2f} rad")
print(f"Thermal maps, free edge: mean Q {np.mean(free):.4f}, rms {spread:.4f}")
print(f"Thermal maps, fixed edge: largest change {largest_change:.1e}")

# Unscreened depolarizing field on the core axis at mid-film, with the same
# permittivity eps_b outside the film; the field is stronger near the faces
half_t = thickness / 2
real_space = quad(lambda r: np.exp(-(r / core)**2) * half_t * r
                  / (r * r + half_t**2)**1.5, 0, 12 * core)[0]
hankel = quad(lambda k: k * core**2 / 2 * np.exp(-(k * core)**2 / 4
              - k * half_t), 0, 20 / core)[0]
assert abs(real_space - hankel) < 1e-7
E_full = P0 / (const.epsilon_0 * eps_b) / MV_CM
E_core = E_full * real_space
assert E_core > E_restore
print(f"Depolarizing field, uniform P_z: {E_full:.1f} MV/cm")
print(f"Depolarizing field, meron core at mid-film: {E_core:.1f} MV/cm")
print(f"Compensation needed at mid-film: {100 * (1 - E_restore / E_core):.1f} %")


# Bound volume charge -div P of a texture that is the same at every depth
def peak_bound_charge(field, d=1e-3):
    g = -12 + 0.1 * (np.arange(240) + 0.5)
    x, y = np.meshgrid(g, g, indexing="ij")
    div = (field(x + d, y)[0] - field(x - d, y)[0]
           + field(x, y + d)[1] - field(x, y - d)[1]) / (2 * d)
    return np.max(abs(div)) * P0 * 1e-18 / const.e


rho_circ = peak_bound_charge(base)
rho_radial = peak_bound_charge(meron(helicity=0.0))
rho_anti = peak_bound_charge(meron(w=-1))
assert rho_circ < 1e-3 and rho_radial > 0.1 and rho_anti > 0.1
print(f"Peak bound charge, circulating meron: {rho_circ:.4f} e/nm3")
print(f"Peak bound charge, radial meron: {rho_radial:.2f} e/nm3")
print(f"Peak bound charge, antimeron: {rho_anti:.2f} e/nm3")

print("OK")
```

Printed output:

```
Core length: 3.0 nm; film thickness: 8.0 nm
Unit cell: 0.4 nm; polarization: 70 uC/cm2
Background permittivity: 7; temperature: 300 K
Restoring field: 1.0 MV/cm; bias: 0.1 MV/cm
Q for p=+1, w=+1: +0.50000
Q for p=+1, w=-1: -0.50000
Q for p=-1, w=+1: -0.50000
Q for p=-1, w=-1: +0.50000
Q for radial meron, p=+1, w=+1: +0.50000
Q for p=+1, w=+2: +1.00000
Q inside radius 3.00 nm: 0.31606
Q inside radius 4.55 nm: 0.45000
Q inside radius 6.00 nm: 0.49084
Q inside radius 9.00 nm: 0.49994
Peak topological density: 0.01768 nm^-2
Distorted texture: Q = 0.50000, lowest n_z = -0.704
Distorted, 5 nm disc: area integral 0.49484, edge 0.49484
Counterexample core point at x = 0 nm: n_z = +1, index = +1
Counterexample second point at x = 6 nm: n_z = +1, index = +1
Counterexample third point at x = 8 nm: n_z = -1, index = -1
Counterexample: far winding +1, Q = 1.500
Core polarization +21 uC/cm2: Q = +0.50000
Core polarization -21 uC/cm2: Q = -0.50000
Bias-induced far n_z: 0.10; Q = 0.45000
Unit-cell map width: 19.6 nm
Unit-cell map, spherical triangles: Q = 0.50000
Unit-cell map, finite differences: Q = 0.49551
Thermal tilt per component, column: 0.215 rad
Same for one uncoupled cell (harmonic): 0.96 rad
Thermal maps, free edge: mean Q 0.4976, rms 0.0337
Thermal maps, fixed edge: largest change 2.2e-16
Depolarizing field, uniform P_z: 112.9 MV/cm
Depolarizing field, meron core at mid-film: 19.2 MV/cm
Compensation needed at mid-film: 94.8 %
Peak bound charge, circulating meron: 0.0000 e/nm3
Peak bound charge, radial meron: 4.12 e/nm3
Peak bound charge, antimeron: 0.98 e/nm3
OK
```
